**The quartic phonon loop: a real, frequency-independent self-energy**

The program tests the first-order result Σ_ab = (1/2ħ) Σ_k V4(a*, b, k, k*)(2n_k + 1), where V4 is the quartic coupling, n_k the Bose occupation of mode k, and a* the mode with reversed wavevector. It diagonalizes two coupled oscillators and asserts that the part of Σ linear in the coupling equals this formula at three complex frequencies. It asserts that the second-order quartic part varies with frequency as the sunset formula says, and that the second-order cubic part follows the bubble formula. For a single thermal oscillator it asserts that the mean line shift equals the loop and that the variance of the lines equals the residue of the sunset pole. A random symmetric quartic tensor tests Hermiticity, and a small ring of atoms tests the lattice frequency shifts. For a chain with rough silicon-like parameters, the output gives a loop shift of 9.4 cm⁻¹ at 300 K. The cubic bubble gives a half width of 10.3 cm⁻¹, of which 9.4 cm⁻¹ comes from long-wave scattering peculiar to one dimension. The program asserts that this part halves when the numerical broadening is halved, once a three-dimensional phase-space weight is inserted.

## Verification by program

```python
# RESULT UNDER TEST: the first-order quartic loop self-energy
#   Sigma_ab = (1/(2 hbar)) sum_k V4(a*, b, k, k*) (2 n_k + 1)
# is independent of frequency and Hermitian: it shifts a phonon, with no width.
# H = sum hbar w (n + 1/2) + (1/4!) sum V4 A A A A,  A = a + a^dagger(-q),
# G0 = 2w/(z^2 - w^2), Sigma = 1/G0 - 1/G, half width = -Im Sigma.
# K, phi3, phi4: second, third, fourth derivatives of a bond potential.
import itertools
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq


def response(z, freqs, occs):
    """Thermal response of a product of independent mode operators A."""
    total = 0.0
    for signs in itertools.product((1, -1), repeat=len(freqs)):
        forward, backward, energy = 1.0, 1.0, 0.0
        for s, w, n in zip(signs, freqs, occs):
            forward = forward * (n + (1 + s) / 2)
            backward = backward * (n + (1 - s) / 2)
            energy = energy + s * w
        total = total + (forward - backward) / (z - energy)
    return total


# ---------- two coupled oscillators, exact diagonalization (hbar = 1) ----------
LEVELS, TEMP = 22, 0.6
w_two = np.array([1.0, 1.37])
n_two = 1 / np.expm1(w_two / TEMP)
lower = np.diag(np.sqrt(np.arange(1, LEVELS)), 1)
one = np.eye(LEVELS)
A_ops = [np.kron(lower + lower.T, one), np.kron(one, lower + lower.T)]
number = np.diag(np.arange(LEVELS))
H_free = w_two[0] * np.kron(number, one) + w_two[1] * np.kron(one, number)
z_points = [1.9j, 0.7 + 0.4j, 2.5 + 0.5j]


def exact_self_energy(H):
    E, U = np.linalg.eigh(H)
    p = np.exp(-(E - E[0]) / TEMP)
    p /= p.sum()
    X = [U.T @ A @ U for A in A_ops]
    gap, dp = E[:, None] - E[None, :], p[:, None] - p[None, :]
    out = []
    for z in z_points:
        kernel = dp / (z + gap)
        G = np.array([[np.sum(X[i] * X[j] * kernel) for j in (0, 1)] for i in (0, 1)])
        out.append(np.diag((z**2 - w_two**2) / (2 * w_two)) - np.linalg.inv(G))
    return np.array(out)


c4 = [1.0, 0.4, 0.7, -0.3, 0.8]
V4 = np.zeros((2, 2, 2, 2))
for idx in itertools.product((0, 1), repeat=4):
    V4[idx] = c4[sum(idx)]
power = np.linalg.matrix_power
H4 = sum(math.comb(4, m) * c4[m] / 24 * power(A_ops[0], 4 - m) @ power(A_ops[1], m)
         for m in range(5))
g = 3e-4
S_plus, S_minus = exact_self_energy(H_free + g * H4), exact_self_energy(H_free - g * H4)
first = (S_plus - S_minus) / (2 * g)
second = (S_plus + S_minus) / (2 * g**2)
loop_two = 0.5 * np.einsum('ijkk,k->ij', V4, 2 * n_two + 1)
assert np.max(np.abs(first - loop_two)) < 1e-3


def sunset_two(z):
    out = np.zeros((2, 2), complex)
    for k in itertools.product((0, 1), repeat=3):
        r = response(z, [w_two[i] for i in k], [n_two[i] for i in k])
        for i, j in itertools.product((0, 1), repeat=2):
            out[i, j] += V4[(i,) + k] * V4[(j,) + k] * r / 6
    return out


sunset_vals = np.array([sunset_two(z) for z in z_points])
# differences between frequencies remove the static second-order diagrams
assert np.allclose(second[1:] - second[0], sunset_vals[1:] - sunset_vals[0],
                   rtol=5e-3, atol=5e-3)
assert np.max(np.abs(second[1:] - second[0])) > 0.05

g3 = 1e-3
H3 = 0.5 * A_ops[0] @ A_ops[1] @ A_ops[1]
cubic = (exact_self_energy(H_free + g3 * H3) + exact_self_energy(H_free - g3 * H3))
cubic = cubic[:, 0, 0] / (2 * g3**2)
bubble_two = np.array([0.5 * response(z, [w_two[1]] * 2, [n_two[1]] * 2)
                       for z in z_points])
assert np.allclose(cubic, bubble_two, rtol=5e-3, atol=2e-3)

print("TWO OSCILLATORS (hbar=1, energies in units of w1)")
print(f"w2 = {w_two[1]:.2f}, kT = {TEMP:.2f}, n1 = {n_two[0]:.4f}, n2 = {n_two[1]:.4f}")
print(f"loop formula per unit coupling: S11 = {loop_two[0,0]:.5f}, S12 = {loop_two[0,1]:.5f}")
for z, f, s in zip(z_points, first, second):
    print(f"z={z:.1f}: exact 1st-order S11 = {f[0,0].real:.5f} {f[0,0].imag:+.1e}i,"
          f" 2nd-order = {s[0,0].real:.3f} {s[0,0].imag:+.3f}i")

# ---------- one thermal quartic oscillator: mean and spread of its lines ----------
size, v4, kT1 = 60, 1e-5, 1.0
low1 = np.diag(np.sqrt(np.arange(1, size)), 1)
A1 = low1 + low1.T
E1, U1 = np.linalg.eigh(np.diag(np.arange(size) * 1.0) + v4 / 24 * power(A1, 4))
p1 = np.exp(-(E1 - E1[0]) / kT1)
p1 /= p1.sum()
X1 = U1.T @ A1 @ U1
weight = np.diag(X1, 1)**2 * (p1[:-1] - p1[1:])
weight /= weight.sum()
line = (np.diff(E1) - 1) / v4
mean_line = np.sum(weight * line)
var_line = np.sum(weight * (line - mean_line)**2)
n1 = 1 / np.expm1(1 / kT1)
assert abs(mean_line / ((2 * n1 + 1) / 2) - 1) < 1e-3
assert abs(var_line / (n1 * (n1 + 1) / 2) - 1) < 1e-3
assert np.allclose(line[:4], (np.arange(4) + 1) / 2, rtol=1e-3)
print(f"single oscillator, kT = {kT1:.1f}: mean line shift/V4 = {mean_line:.4f},"
      f" loop = {(2*n1+1)/2:.4f}")
print(f"variance of lines/V4^2 = {var_line:.4f}, sunset residue = {n1*(n1+1)/2:.4f}")

# ---------- chain with alternating Morse springs (SI inside) ----------
hbar, kB = const.hbar, const.k
mass = 28 * const.atomic_mass
K = np.array([140.0, 85.0])
a = 15e9
r0 = 0.24e-9
phi3, phi4 = -3 * a * K, 7 * a**2 * K
wn = 2 * np.pi * const.c * 100          # rad/s per cm^-1
w0 = np.sqrt(2 * K.sum() / mass)

x, y = sp.symbols('x y', real=True)
al, rb, depth = sp.symbols('alpha r_b D', positive=True)
morse = depth * (1 - sp.exp(-al * x))**2
k_sym = sp.diff(morse, x, 2).subs(x, 0)
assert sp.simplify(sp.diff(morse, x, 3).subs(x, 0) + 3 * al * k_sym) == 0
assert sp.simplify(sp.diff(morse, x, 4).subs(x, 0) - 7 * al**2 * k_sym) == 0
bond = morse.subs(x, sp.sqrt((rb + x)**2 + y**2) - rb)
mixed = sp.diff(bond, y, 2).subs(y, 0)
mixed = sp.diff(mixed, x, 2).subs(x, 0)
assert sp.simplify(mixed - k_sym * (-3 * al / rb - 2 / rb**2)) == 0


def occ(w, T):
    return 1 / np.expm1(hbar * w / (kB * T))


def bloch(q, springs):
    R = np.zeros((len(q), 2, 2), complex)
    R[:, 0] = [-1, 1]
    R[:, 1, 0], R[:, 1, 1] = np.exp(1j * q), -1
    D = np.einsum('qba,b,qbc->qac', R.conj(), springs, R) / mass
    w2, e = np.linalg.eigh(D)
    return R, w2, e


def modes(q, springs=K):
    """Frequencies and bond-stretch amplitudes [q, bond, branch]."""
    R, w2, e = bloch(q, springs)
    w = np.sqrt(w2)
    return w, np.einsum('qba,qaj->qbj', R, e) * np.sqrt(hbar / (2 * mass * w))[:, None, :]


def mesh(N, offset=0.5):
    return 2 * np.pi * (np.arange(N) + offset) / N


def bond_msd(T, N=400, springs=K):
    w, s = modes(mesh(N), springs)
    return np.einsum('qbj,qj->b', np.abs(s)**2, 2 * occ(w, T) + 1) / N


def optical_shift(dK):
    return w0 / 2 * np.sum(dK) / K.sum()


def loop_shift(T, N=400):
    return optical_shift(phi4 * bond_msd(T, N) / 2)


# small ring: explicit fourth-rank tensor against stiffened ring frequencies
T0, cells = 300.0, 5
rows = np.zeros((2 * cells, 2 * cells))
for l in range(cells):
    rows[2*l, 2*l], rows[2*l, 2*l+1] = -1, 1
    rows[2*l+1, 2*l+1], rows[2*l+1, (2*l+2) % (2*cells)] = -1, 1
tensor = np.einsum('b,bi,bj,bk,bl->ijkl', np.tile(phi4, cells), rows, rows, rows, rows,
                   optimize=True)
q_ring = mesh(cells, 0.0)
_, w2_ring, e_ring = bloch(q_ring, K)
columns, w_list = [], []
for iq, j in itertools.product(range(cells), range(2)):
    if iq == 0 and j == 0:
        continue                         # rigid translation
    w = np.sqrt(w2_ring[iq, j])
    wave = np.kron(np.exp(1j * q_ring[iq] * np.arange(cells)), e_ring[iq, :, j])
    columns.append(wave * np.sqrt(hbar / (2 * mass * w * cells)))
    w_list.append(w)
U, w_list = np.array(columns).T, np.array(w_list)
cov_modes = (U * (2 * occ(w_list, T0) + 1)) @ U.conj().T
loop_matrix = np.einsum('ijkl,ia,jb,kl->ab', tensor, U.conj(), U, cov_modes,
                        optimize=True) / (2 * hbar)
force = rows.T @ (np.tile(K, cells)[:, None] * rows)
ev, vec = np.linalg.eigh(force / mass)
wr, vr = np.sqrt(ev[1:]), vec[:, 1:]
cov = (vr * (hbar / (2 * mass * wr) / np.tanh(hbar * wr / (2 * kB * T0)))) @ vr.T
extra = 0.5 * np.einsum('ijkl,kl->ij', tensor, cov)
eps = 1e-3
w_up = np.sqrt(np.linalg.eigvalsh((force + eps * extra) / mass)[1:])
w_dn = np.sqrt(np.linalg.eigvalsh((force - eps * extra) / mass)[1:])
order = np.argsort(w_list)
ring_loop = np.diag(loop_matrix).real[order]
assert np.allclose((w_up - w_dn) / (2 * eps), ring_loop, rtol=1e-4)
ring_msd = np.array([rows[b] @ cov @ rows[b] for b in (0, 1)])
assert abs(optical_shift(phi4 * ring_msd / 2) / ring_loop[-1] - 1) < 1e-6

# Hermiticity for a random real, permutation-symmetric quartic tensor
rng = np.random.default_rng(4)
rand = rng.normal(size=(2 * cells,) * 4)
rand = sum(np.transpose(rand, p) for p in itertools.permutations(range(4))) / 24
Un = U / np.max(np.abs(U))
cov_n = (Un * (2 * occ(w_list, T0) + 1)) @ Un.conj().T
M = np.einsum('ijkl,ia,jb,kl->ab', rand, Un.conj(), Un, cov_n, optimize=True)
paired = np.einsum('ijkl,ia,ja,kb,lb->ab', rand, Un.conj(), Un, Un, Un.conj(), optimize=True)
unpaired = np.einsum('ijkl,ia,ja,kb,lb->ab', rand, Un, Un, Un, Un, optimize=True)
assert np.max(np.abs(M - M.conj().T)) < 1e-10 * np.max(np.abs(M))
assert np.max(np.abs(paired.imag)) < 1e-10 * np.max(np.abs(paired))
assert np.max(np.abs(unpaired.imag)) > 1e-2 * np.max(np.abs(unpaired))


# thermal force on a bond from the vibrational free energy
def vib_free_energy(stretch):
    springs = K * (2 * np.exp(-2 * a * stretch) - np.exp(-a * stretch))
    w, _ = modes(mesh(400), springs)
    return kB * T0 * np.sum(np.log(2 * np.sinh(hbar * w / (2 * kB * T0)))) / 400


msd = bond_msd(T0)
for b in (0, 1):
    step = np.zeros(2)
    step[b] = 1e-13
    slope = (vib_free_energy(step) - vib_free_energy(-step)) / 2e-13
    assert abs(slope / (phi3[b] * msd[b] / 2) - 1) < 1e-3


def classical_loop(T):
    return w0 * 7 * a**2 * kB * T / (2 * K.sum())


assert abs(loop_shift(5000.0) / classical_loop(5000.0) - 1) < 0.01

# cubic bubble of the zone-centre optical mode, split by the two branches involved
s0 = np.sqrt(hbar / (mass * w0)) * np.array([1.0, -1.0])
q_fine = mesh(40000)
w_q, s_q = modes(q_fine)
v3 = np.einsum('b,qbj,qbk->qjk', phi3 * s0, s_q, s_q.conj())
ALL = np.ones((2, 2))
TWO_ACOUSTIC = np.array([[1.0, 0.0], [0.0, 0.0]])
ACOUSTIC_OPTICAL = np.array([[0.0, 1.0], [1.0, 0.0]])


def bubble(T, w_ext, channel=ALL, eta=0.2 * wn, phase_space=1.0):
    n_q = occ(w_q, T)
    r = response(w_ext + 1j * eta, [w_q[:, :, None], w_q[:, None, :]],
                 [n_q[:, :, None], n_q[:, None, :]])
    per_q = np.sum(np.abs(v3)**2 * r * channel, axis=(1, 2))
    return np.sum(per_q * phase_space) / (2 * hbar**2 * len(w_q))


def acoustic(q):
    return modes(np.array([q]))[0][0, 0]


# decay into two acoustic phonons: golden rule at the resonant wavevector
q_dec = brentq(lambda q: acoustic(q) - w0 / 2, 0.1, np.pi)
speed = (acoustic(q_dec + 1e-4) - acoustic(q_dec - 1e-4)) / 2e-4
s_dec = modes(np.array([q_dec]))[1][0, :, 0]
v_dec = np.sum(phi3 * s0 * np.abs(s_dec)**2)
golden = v_dec**2 * (2 * occ(w0 / 2, T0) + 1) / (4 * hbar**2 * abs(speed))
decay = bubble(T0, w0, TWO_ACOUSTIC)
assert abs(-decay.imag / golden - 1) < 0.03

# scattering by acoustic phonons of vanishing wavevector: closed formula
sound = np.sqrt(K[0] * K[1] / K.sum() / (2 * mass))     # dw/dq, q per cell
long_wave = 18 * a**2 * sound * kB * T0 / K.sum()
scatter = bubble(T0, w0, ACOUSTIC_OPTICAL)
assert abs(-scatter.imag / long_wave - 1) < 0.03
bub = bubble(T0, w0)
assert abs(-bub.imag / (golden + long_wave) - 1) < 0.03

# a phase space growing as q^2 makes this width vanish with the broadening
q_squared = (2 * np.sin(q_fine / 2))**2
half_eta = 0.1 * wn
ratio_1d = bubble(T0, w0, ACOUSTIC_OPTICAL, half_eta).imag / scatter.imag
ratio_3d = (bubble(T0, w0, ACOUSTIC_OPTICAL, half_eta, q_squared).imag
            / bubble(T0, w0, ACOUSTIC_OPTICAL, phase_space=q_squared).imag)
assert abs(ratio_1d - 1) < 0.03 and abs(ratio_3d - 0.5) < 0.03


# second-order quartic sunset of the same mode
def sunset(T, N, eta):
    qa, qb = [v.ravel() for v in np.meshgrid(mesh(N, 1/3), mesh(N, 1/3))]
    data = [modes(q) for q in (qa, qb, -(qa + qb))]
    total = 0.0
    for js in itertools.product((0, 1), repeat=3):
        ws = [d[0][:, j] for d, j in zip(data, js)]
        amp = data[0][1][:, :, js[0]] * data[1][1][:, :, js[1]] * data[2][1][:, :, js[2]]
        v = amp @ (phi4 * s0)
        total += np.sum(np.abs(v)**2 * response(w0 + 1j * eta, ws, [occ(w, T) for w in ws]))
    return total / (6 * hbar**2 * N**2)


sun_wide, sun = sunset(T0, 120, 10 * wn), sunset(T0, 240, 5 * wn)
assert sun.imag < 0 and abs(sun_wide.imag / sun.imag - 1) < 0.5

loop = loop_shift(T0)
pole = np.sqrt(w0**2 + 2 * w0 * loop) - w0
expansion = optical_shift(-phi3**2 * msd / (2 * K))
transverse = optical_shift(K * (-3 * a / r0 - 2 / r0**2) * msd)
K_eff = K.copy()
for _ in range(40):
    K_eff = K + phi4 * bond_msd(T0, 400, K_eff) / 2
dressed = optical_shift(K_eff - K)
assert np.allclose(K_eff, K + phi4 * bond_msd(T0, 400, K_eff) / 2, rtol=1e-10)

print("CHAIN WITH ALTERNATING MORSE SPRINGS")
print(f"mass = {mass/const.atomic_mass:.0f} u, K1 = {K[0]:.0f} N/m, K2 = {K[1]:.0f} N/m,"
      f" Morse a = {a*1e-9:.0f} nm^-1, bond = {r0*1e9:.2f} nm")
print(f"zone-centre optical frequency = {w0/wn:.2f} cm^-1 = {w0/(2e12*np.pi):.3f} THz")
print(f"top of acoustic branch = {acoustic(np.pi)/wn:.1f} cm^-1")
print(f"rms bond stretch at 300 K: {np.sqrt(msd[0])*1e12:.3f} pm, {np.sqrt(msd[1])*1e12:.3f} pm")
dK = phi4 * msd / 2
print(f"loop stiffening at 300 K: dK1 = {dK[0]:.3f} N/m, dK2 = {dK[1]:.3f} N/m")
print(f"loop shift at 300 K = {loop/wn:.3f} cm^-1 = {loop/(2e12*np.pi):.4f} THz")
print(f"shift from the pole with the square root = {pole/wn:.3f} cm^-1")
print(f"mesh change of loop shift, 8 to 16 cells = {(loop_shift(T0,16)-loop_shift(T0,8))/wn:.1e} cm^-1")
print(f"mesh change of loop shift, 200 to 400 cells = {(loop-loop_shift(T0,200))/wn:.1e} cm^-1")
for T in (10.0, 300.0, 600.0, 900.0):
    width = -bubble(T, w0, TWO_ACOUSTIC).imag
    print(f"T = {T:.0f} K: loop shift = {loop_shift(T)/wn:.3f} cm^-1, classical loop ="
          f" {classical_loop(T)/wn:.3f} cm^-1, two-acoustic half width = {width/wn:.3f} cm^-1")
print("NEGLECTED EFFECTS AT 300 K")
print(f"cubic bubble, all processes: shift = {bub.real/wn:.3f} cm^-1,"
      f" half width = {-bub.imag/wn:.3f} cm^-1")
print(f"decay into two acoustic phonons: half width = {-decay.imag/wn:.3f} cm^-1,"
      f" golden rule = {golden/wn:.3f} cm^-1")
print(f"long-wave acoustic scattering: half width = {-scatter.imag/wn:.3f} cm^-1,"
      f" closed formula = {long_wave/wn:.3f} cm^-1")
print(f"long-wave width ratio when broadening is halved: 1D = {ratio_1d:.3f},"
      f" with q^2 phase space = {ratio_3d:.3f}")
other = bubble(T0, 0.8 * w0)
print(f"bubble at 0.8 of the optical frequency: shift = {other.real/wn:.3f} cm^-1,"
      f" half width = {-other.imag/wn:.3f} cm^-1")
print(f"bond expansion at zero tension: shift = {expansion/wn:.3f} cm^-1")
print(f"loop + expansion + bubble shift = {(loop+expansion+bub.real)/wn:.3f} cm^-1")
print(f"quartic sunset: shift = {sun.real/wn:.3f} cm^-1, half width = {-sun.imag/wn:.3f} cm^-1"
      f" (broadening 5 cm^-1)")
print(f"sunset half width with broadening 10 cm^-1 = {-sun_wide.imag/wn:.3f} cm^-1")
print(f"self-consistent loop, bond expansion left out: spring-change shift = {dressed/wn:.3f} cm^-1")
print(f"transverse motion, equal amplitudes, mean stretch along bond held fixed: shift = {transverse/wn:.3f} cm^-1")
print("ALL CHECKS PASSED")
```

It prints:

```
TWO OSCILLATORS (hbar=1, energies in units of w1)
w2 = 1.37, kT = 0.60, n1 = 0.2329, n2 = 0.1135
loop formula per unit coupling: S11 = 1.16232, S12 = 0.10909
z=0.0+1.9j: exact 1st-order S11 = 1.16232 -4.2e-13i, 2nd-order = -2.477 +0.000i
z=0.7+0.4j: exact 1st-order S11 = 1.16232 +6.1e-07i, 2nd-order = -2.986 -0.395i
z=2.5+0.5j: exact 1st-order S11 = 1.16232 +9.0e-07i, 2nd-order = -2.649 -0.561i
single oscillator, kT = 1.0: mean line shift/V4 = 1.0819, loop = 1.0820
variance of lines/V4^2 = 0.4603, sunset residue = 0.4603
CHAIN WITH ALTERNATING MORSE SPRINGS
mass = 28 u, K1 = 140 N/m, K2 = 85 N/m, Morse a = 15 nm^-1, bond = 0.24 nm
zone-centre optical frequency = 522.28 cm^-1 = 15.658 THz
top of acoustic branch = 321.0 cm^-1
rms bond stretch at 300 K: 6.204 pm, 7.598 pm
loop stiffening at 300 K: dK1 = 4.243 N/m, dK2 = 3.865 N/m
loop shift at 300 K = 9.410 cm^-1 = 0.2821 THz
shift from the pole with the square root = 9.327 cm^-1
mesh change of loop shift, 8 to 16 cells = -1.0e-14 cm^-1
mesh change of loop shift, 200 to 400 cells = -5.0e-13 cm^-1
T = 10 K: loop shift = 6.006 cm^-1, classical loop = 0.252 cm^-1, two-acoustic half width = 0.483 cm^-1
T = 300 K: loop shift = 9.410 cm^-1, classical loop = 7.571 cm^-1, two-acoustic half width = 0.870 cm^-1
T = 600 K: loop shift = 16.113 cm^-1, classical loop = 15.143 cm^-1, two-acoustic half width = 1.593 cm^-1
T = 900 K: loop shift = 23.368 cm^-1, classical loop = 22.714 cm^-1, two-acoustic half width = 2.348 cm^-1
NEGLECTED EFFECTS AT 300 K
cubic bubble, all processes: shift = -12.091 cm^-1, half width = 10.309 cm^-1
decay into two acoustic phonons: half width = 0.870 cm^-1, golden rule = 0.868 cm^-1
long-wave acoustic scattering: half width = 9.439 cm^-1, closed formula = 9.439 cm^-1
long-wave width ratio when broadening is halved: 1D = 1.000, with q^2 phase space = 0.500
bubble at 0.8 of the optical frequency: shift = -11.238 cm^-1, half width = 6.223 cm^-1
bond expansion at zero tension: shift = -12.099 cm^-1
loop + expansion + bubble shift = -14.779 cm^-1
quartic sunset: shift = -0.138 cm^-1, half width = 0.260 cm^-1 (broadening 5 cm^-1)
sunset half width with broadening 10 cm^-1 = 0.230 cm^-1
self-consistent loop, bond expansion left out: spring-change shift = 9.138 cm^-1
transverse motion, equal amplitudes, mean stretch along bond held fixed: shift = -2.655 cm^-1
ALL CHECKS PASSED
```
